# Removing the Spurious Linear Field from a Periodic Screw-Dipole Cell: a numerical check

```python
"""Periodic atomistic cell with a screw-dislocation dipole (lines along z).

Result under test: as a block of image cells grows at fixed shape, the sum S
of dipole displacements over it tends to a periodic field plus a spurious
linear field s.r. In this limit, removal of s.r makes the displacement
continuous across cell faces, but
the untilted cell keeps the mean distortion g = (b/A)(-delta_y, delta_x);
tilting the cell vectors by -g.c_i along z removes the mean stress.

Symbols: w = x + i y (nm); c1, c2 in-plane cell vectors as complex numbers;
delta = vector from the +b core (at -delta/2) to the -b core (at +delta/2);
b Burgers vector (nm); A cell area; C44, C66 elastic constants (GPa).
Positive core: u_z gains +b on a counterclockwise circuit.
"""
import numpy as np
import mpmath as mp
import sympy as sp
from scipy.constants import e as electron_charge

# rough values in the regime of wurtzite GaN
a_lat, c_lat = 0.319, 0.519
C44, C66 = 100.0, 120.0
b = c_lat
units_x, units_y = 16, 10
L1, L2 = units_x * a_lat, units_y * np.sqrt(3) * a_lat
cell = (L1 + 0j, 1j * L2)
delta = (cell[0] + cell[1]) / 2
area = L1 * L2
N = 40


def wrap(du):
    """Displacement difference modulo the lattice period b."""
    return du - b * np.round(du / b)


def dot(vec, w):
    return vec[0] * np.real(w) + vec[1] * np.imag(w)


def image_sum(w, cell, delta, n1, n2):
    w = np.atleast_1d(np.asarray(w, dtype=complex))
    total = np.zeros(len(w))
    row = np.arange(-n2, n2 + 1) * cell[1]
    for k in range(-n1, n1 + 1):
        rel = w[:, None] - k * cell[0] - row[None, :]
        total += np.angle((rel + delta / 2) / (rel - delta / 2)).sum(axis=1)
    return b * total / (2 * np.pi)


def measured_linear(cell, delta, n1, n2):
    """Jumps of the raw sum over each cell vector, and the slope s."""
    probes = np.array([cell[0], -cell[0], cell[1], -cell[1]]) / 2
    S = image_sum(probes, cell, delta, n1, n2)
    jumps = np.array([S[0] - S[1], S[2] - S[3]])
    matrix = np.array([[c.real, c.imag] for c in cell])
    return jumps, np.linalg.solve(matrix, jumps)


def predicted_jumps(cell, delta, n1, n2):
    """Limit of the two edge rows left after telescoping."""
    p, q = (n1 + 0.5) * cell[0], (n2 + 0.5) * cell[1]
    d1 = b / np.pi * np.imag(delta / cell[1] * np.log((p + q) / (p - q)))
    d2 = b / np.pi * np.imag(delta / cell[0] * np.log((q + p) / (q - p)))
    return np.array([d1, d2])


def periodic_u(w, cell, delta, n1, n2):
    slope = measured_linear(cell, delta, n1, n2)[1]
    return image_sum(w, cell, delta, n1, n2) - dot(slope, np.atleast_1d(w))


def theta_u(w, cell, delta):
    """Closed periodic solution modulo b; the first cell vector lies on x."""
    c1, c2 = cell
    nome = mp.exp(1j * mp.pi * mp.mpc(c2 / c1))
    out = []
    for p in np.atleast_1d(w):
        top = mp.jtheta(1, mp.pi * mp.mpc((p + delta / 2) / c1), nome)
        bottom = mp.jtheta(1, mp.pi * mp.mpc((p - delta / 2) / c1), nome)
        linear = b * delta.real * p.imag / (c1.real * c2.imag)
        out.append(b * float(mp.arg(top / bottom)) / (2 * np.pi) + linear)
    return np.array(out)


def gradient(w, h=1e-4):
    """Finite-difference gradient of the periodic field, blind to the cut."""
    n = len(w)
    pts = np.concatenate([w + h, w - h, w + 1j * h, w - 1j * h])
    u = periodic_u(pts, cell, delta, N, N)
    return np.array([wrap(u[:n] - u[n:2 * n]),
                     wrap(u[2 * n:3 * n] - u[3 * n:])]) / (2 * h)


# ---- spurious linear field for two shapes of the summed block
jumps, slope = measured_linear(cell, delta, N, N)
jumps_long, slope_long = measured_linear(cell, delta, 80, 20)
assert np.allclose(jumps, predicted_jumps(cell, delta, N, N), atol=5e-4 * b)
assert np.allclose(jumps_long, predicted_jumps(cell, delta, 80, 20),
                   atol=5e-4 * b)
assert np.max(np.abs(jumps - jumps_long)) > 0.1 * b

# ---- oblique cell with a general dipole
rng = np.random.default_rng(4)
oblique, delta_ob = (5.0 + 0j, 1.5 + 4.0j), 1.2 + 0.9j
frac = rng.uniform(-0.4, 0.4, (8, 2))
w_ob = frac[:, 0] * oblique[0] + frac[:, 1] * oblique[1]
err_oblique = np.max(np.abs(wrap(periodic_u(w_ob, oblique, delta_ob, N, N)
                                 - theta_u(w_ob, oblique, delta_ob))))
assert err_oblique < 5e-4 * b
assert np.allclose(measured_linear(oblique, delta_ob, N, N)[0],
                   predicted_jumps(oblique, delta_ob, N, N), atol=5e-4 * b)

# ---- continuity across the cell faces and its order of convergence
t = np.linspace(-0.5, 0.5, 21)
mismatch = {}
for n in (10, 20, 40):
    worst = 0.0
    for c, other in ((cell[0], cell[1]), (cell[1], cell[0])):
        face = -c / 2 + t * other
        diff = (periodic_u(face + c, cell, delta, n, n)
                - periodic_u(face, cell, delta, n, n))
        worst = max(worst, np.max(np.abs(diff)))
    mismatch[n] = worst
for n in (10, 20):
    expected = ((2 * n + 0.5) / (n + 0.5)) ** 2
    assert abs(mismatch[n] / mismatch[2 * n] / expected - 1) < 0.05
assert mismatch[40] < 2e-4 * b

# ---- mean distortion of the untilted cell, by quadrature over the cell
g = b / area * np.array([-delta.imag, delta.real])
g_abs = np.hypot(*g)
m = 24
k = (np.arange(m) + 0.5) / m
grid = (-delta / 2 + k[:, None] * cell[0] + k[None, :] * cell[1]).ravel()
fx, fy = grid.real / L1, grid.imag / L2
grid = (fx - np.round(fx)) * L1 + 1j * (fy - np.round(fy)) * L2
grad = gradient(grid)
g_quad = grad.mean(axis=1)
assert np.max(np.abs(g_quad - g)) < 2e-3 * g_abs
shares = -slope / g
assert abs(shares.sum() - 1) < 2e-3

# ---- excess elastic energy of the untilted cell
to_eV_per_nm = 1e-18 / electron_charge      # from GPa nm^2
excess = 0.5 * C44 * area * g_abs**2 * to_eV_per_nm
energy = [0.5 * C44 * area * to_eV_per_nm
          * np.mean(np.sum((grad - f * g[:, None])**2, axis=0))
          for f in (0.0, 0.9, 1.0, 1.1)]
assert abs((energy[0] - energy[2]) / excess - 1) < 5e-3
assert energy[2] < energy[1] and energy[2] < energy[3]

# ---- regular field at the positive core: own field averages out on a circle
ring = np.exp(2j * np.pi * (np.arange(16) + 0.3) / 16)
core_field = gradient(-delta / 2 + 0.3 * ring).mean(axis=1)
assert np.max(np.abs(core_field - g)) < 2e-3 * g_abs
core_field_tilted = core_field - g

# ---- Burgers circuits in the tilted cell
circuits = []
for centre in (-delta / 2, delta / 2):
    loop = centre + 0.5 * np.exp(2j * np.pi * np.arange(25) / 24)
    u_loop = periodic_u(loop, cell, delta, N, N) - dot(g, loop)
    circuits.append(wrap(np.diff(u_loop)).sum())
assert np.allclose(circuits, [b, -b], atol=1e-6)

# ---- wurtzite atoms, with the positive core in a hexagon centre
atoms_w, atoms_z = [], []
for ix in range(units_x):
    for iy in range(units_y):
        for half in (0.0, 0.5):
            site = (ix + half) * a_lat + 1j * (iy + half) * np.sqrt(3) * a_lat
            for sign, heights in ((1, (0.0, 0.375)), (-1, (0.5, 0.875))):
                for height in heights:
                    atoms_w.append(site + 1j * sign * a_lat / np.sqrt(3))
                    atoms_z.append(height * c_lat)
w = np.array(atoms_w) - delta / 2
z = np.array(atoms_z)
fx, fy = w.real / L1, w.imag / L2
w = (fx - np.round(fx)) * L1 + 1j * (fy - np.round(fy)) * L2

# bonds of the perfect crystal, with the cell shift of the second atom
dw = w[None, :] - w[:, None]
n1 = -np.round(dw.real / L1)
n2 = -np.round(dw.imag / L2)
dw = dw + n1 * L1 + 1j * n2 * L2
dz = z[None, :] - z[:, None]
dz = dz - c_lat * np.round(dz / c_lat)
near = np.sqrt(np.abs(dw)**2 + dz**2) < 0.22
np.fill_diagonal(near, False)
assert np.all(near.sum(axis=1) == 4)
i, j = np.nonzero(np.triu(near))
bond_w, bond_z, s1, s2 = dw[i, j], dz[i, j], n1[i, j], n2[i, j]
crossing = (s1 != 0) | (s2 != 0)

u_raw = image_sum(w, cell, delta, N, N)
u_per = u_raw - dot(slope, w)
u_tilt = u_per - dot(g, w)
tilt = np.array([-dot(g, cell[0]), -dot(g, cell[1])])


def bond_lengths(u, cell_z):
    du = wrap(u[j] - u[i] + s1 * cell_z[0] + s2 * cell_z[1])
    return np.sqrt(np.abs(bond_w)**2 + (bond_z + du)**2)


no_tilt = np.zeros(2)
perfect = np.sqrt(np.abs(bond_w)**2 + bond_z**2)
len_raw = bond_lengths(u_raw, no_tilt)
len_per = bond_lengths(u_per, no_tilt)
len_tilt = bond_lengths(u_tilt, tilt)

# bonds through the faces against the closed solution at the true positions
wi, wj = w[i][crossing], (w[i] + bond_w)[crossing]
du_true = theta_u(wj, cell, delta) - theta_u(wi, cell, delta)
err_bond = np.abs(wrap((u_per[j] - u_per[i])[crossing] - du_true))
err_raw = np.abs(wrap((u_raw[j] - u_raw[i])[crossing] - du_true))
du_tilt = (u_tilt[j] - u_tilt[i] + s1 * tilt[0] + s2 * tilt[1])[crossing]
err_tilt = np.abs(wrap(du_tilt - du_true + dot(g, wj - wi)))
assert err_bond.max() < 3e-4 * b and err_tilt.max() < 3e-4 * b
assert np.median(err_raw) > 0.2 * b

# the corrected field must not depend on the shape of the summed block
some = w[::10]
u_long = image_sum(some, cell, delta, 80, 20) - dot(slope_long, some)
err_shape = np.max(np.abs(wrap(u_long - u_per[::10])))
assert err_shape < 1e-3 * b

# ---- neglected: in-plane relaxation of one line at a free surface (depth >= 0)
r, depth = sp.symbols("r depth", positive=True)
ratio = sp.Float(C66 / C44, 30)
amplitude = b / (2 * np.pi) * np.sqrt(C44 / C66)
v = amplitude * r / (sp.sqrt(r**2 + ratio * depth**2) + sp.sqrt(ratio) * depth)
balance = (C66 * (sp.diff(v, r, 2) + sp.diff(v, r) / r - v / r**2)
           + C44 * sp.diff(v, depth, 2))
traction = C44 * (sp.diff(v, depth) + b / (2 * sp.pi * r))
assert abs(float(balance.subs({r: 1.3, depth: 0.7}).evalf())) < 1e-9
assert abs(float(traction.subs(depth, 0).subs(r, 1.3).evalf())) < 1e-9

# ---- other neglected effects
r_atom = np.min(np.abs(w + delta / 2))
core_shear = b / (2 * np.pi * r_atom)
stretch = np.max(len_tilt / perfect) - 1
expansion, T_growth, T_room = 5e-6, 1300.0, 300.0
thermal = expansion * (T_growth - T_room)
line_density = 2 / (area * 1e-14)
film_density = 1e9


def span(x):
    return f"{x.min():.4f} to {x.max():.4f} nm"


print(f"a, c = b (rough): {a_lat:.3f}, {b:.3f} nm")
print(f"C44, C66 (rough): {C44:.0f}, {C66:.0f} GPa")
print(f"cell edges L1, L2: {L1:.3f}, {L2:.3f} nm; area {area:.2f} nm^2")
print(f"atoms {len(w)}, bonds {len(i)}, crossing faces {crossing.sum()}")
print(f"delta: ({delta.real:.3f}, {delta.imag:.3f}) nm")
print(f"core separation: {abs(delta):.3f} nm")
print(f"raw jumps D1, D2, N=40x40: {jumps[0]:.5f}, {jumps[1]:.5f} nm")
pj = predicted_jumps(cell, delta, N, N)
print(f"  edge-row formula: {pj[0]:.5f}, {pj[1]:.5f} nm")
print(f"raw jumps, N=80x20: {jumps_long[0]:.5f}, {jumps_long[1]:.5f} nm")
pl = predicted_jumps(cell, delta, 80, 20)
print(f"  edge-row formula: {pl[0]:.5f}, {pl[1]:.5f} nm")
print(f"slope s, N=40x40: {slope[0]:.5f}, {slope[1]:.5f}")
print(f"shares n_x, n_y: {shares[0]:.4f}, {shares[1]:.4f}")
for n in mismatch:
    print(f"face mismatch after correction, N={n}: {mismatch[n]:.2e} nm")
print(f"two block shapes, corrected, differ by: {err_shape:.1e} nm")
print(f"oblique cell, sum minus theta: {err_oblique:.1e} nm")
print(f"face bonds, raw error (median): {np.median(err_raw):.4f} nm")
print(f"face bonds, corrected error (max): {err_bond.max():.1e} nm")
print(f"mean distortion g, formula: {g[0]:.5f}, {g[1]:.5f}")
print(f"mean distortion, quadrature: {g_quad[0]:.5f}, {g_quad[1]:.5f}")
print(f"regular field at + core, untilted: "
      f"{core_field[0]:.5f}, {core_field[1]:.5f}")
print(f"regular field at + core, tilted (size): "
      f"{np.hypot(*core_field_tilted):.1e}")
print(f"mean shear stress, untilted: {C44 * g_abs:.2f} GPa")
print(f"force on a core, untilted: {C44 * g_abs * b:.2f} N/m")
print(f"excess energy, untilted: {excess:.1f} eV/nm")
print(f"excess energy per period b: {excess * b:.1f} eV")
print(f"cell tilt along z, c1, c2: {tilt[0]:.4f}, {tilt[1]:.4f} nm")
print(f"Burgers circuits: {circuits[0]:.4f}, {circuits[1]:.4f} nm")
print(f"perfect bonds: {span(perfect)}")
print(f"face bonds, raw: {span(len_raw[crossing])}")
print(f"face bonds, untilted: {span(len_per[crossing])}")
print(f"face bonds, tilted: {span(len_tilt[crossing])}")
print(f"nearest atom to core: {r_atom:.3f} nm")
print(f"single-line shear there: {core_shear:.3f}")
print(f"largest bond stretch, tilted: {100 * stretch:.1f} %")
print(f"free-surface in-plane shift, one line: {amplitude:.3f} nm")
print(f"expansion (rough): {expansion:.0e} 1/K, "
      f"{T_room:.0f} to {T_growth:.0f} K")
print(f"thermal strain: {100 * thermal:.1f} %")
print(f"line density of cell: {line_density:.1e} cm^-2")
print(f"line density of a film (rough): {film_density:.0e} cm^-2")
print("OK")
```

It prints:

```
a, c = b (rough): 0.319, 0.519 nm
C44, C66 (rough): 100, 120 GPa
cell edges L1, L2: 5.104, 5.525 nm; area 28.20 nm^2
atoms 1280, bonds 2560, crossing faces 72
delta: (2.552, 2.763) nm
core separation: 3.761 nm
raw jumps D1, D2, N=40x40: 0.13630, -0.12321 nm
  edge-row formula: 0.13629, -0.12321 nm
raw jumps, N=80x20: 0.04444, -0.21506 nm
  edge-row formula: 0.04444, -0.21506 nm
slope s, N=40x40: 0.02670, -0.02230
shares n_x, n_y: 0.5252, 0.4748
face mismatch after correction, N=10: 1.01e-04 nm
face mismatch after correction, N=20: 2.64e-05 nm
face mismatch after correction, N=40: 6.77e-06 nm
two block shapes, corrected, differ by: 4.0e-06 nm
oblique cell, sum minus theta: 1.5e-06 nm
face bonds, raw error (median): 0.1300 nm
face bonds, corrected error (max): 6.4e-06 nm
mean distortion g, formula: -0.05084, 0.04697
mean distortion, quadrature: -0.05084, 0.04697
regular field at + core, untilted: -0.05084, 0.04697
regular field at + core, tilted (size): 2.9e-07
mean shear stress, untilted: 6.92 GPa
force on a core, untilted: 3.59 N/m
excess energy, untilted: 42.2 eV/nm
excess energy per period b: 21.9 eV
cell tilt along z, c1, c2: 0.2595, -0.2595 nm
Burgers circuits: 0.5190, -0.5190 nm
perfect bonds: 0.1946 to 0.1953 nm
face bonds, raw: 0.1925 to 0.2819 nm
face bonds, untilted: 0.1905 to 0.2012 nm
face bonds, tilted: 0.1920 to 0.1991 nm
nearest atom to core: 0.184 nm
single-line shear there: 0.448
largest bond stretch, tilted: 22.1 %
free-surface in-plane shift, one line: 0.075 nm
expansion (rough): 5e-06 1/K, 300 to 1300 K
thermal strain: 0.5 %
line density of cell: 7.1e+12 cm^-2
line density of a film (rough): 1e+09 cm^-2
OK
```
